# Why an X-ray interferometer counts lattice planes and not wavelengths: a program that tests the result

```python
"""Triple-Laue interferometer: splitter S, mirror M, analyser A, equal plates.
Result under test: displacing the plates by uS, uM, uA along the reciprocal
vector h = 2 pi/d changes the forward (O) beam as
    I = I0 * (1 + cos(h*(uS - 2*uM + uA))),
so moving A alone gives fringes of period d at every wavelength, and a laser
measuring the same travel gives d = m*lambda_L/(2*n) in metres.
Symbols: d plane spacing, k wavenumber, s(x) scattering-length density,
T plate thickness, t / r transmitted / diffracted amplitude, q lateral
wavenumber offset from exact Bragg incidence. Lengths in nm unless stated.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(7)
pi = np.pi


def harmonic_fit(phase, signal):
    """Least-squares mean, cosine and sine parts, and relative residual."""
    basis = np.column_stack([np.ones_like(phase), np.cos(phase), np.sin(phase)])
    coef = np.linalg.lstsq(basis, signal, rcond=None)[0]
    misfit = np.linalg.norm(signal - basis @ coef)
    return coef, misfit / np.linalg.norm(signal - signal.mean())


def find_period(u, signal, unit):
    """Global search for the best single period between 0.2 and 3 units."""
    def cost(freq):
        return harmonic_fit(2 * pi * freq * u / unit, signal)[1]
    trial = np.arange(0.33, 5.0, 0.02)
    best = trial[np.argmin([cost(f) for f in trial])]
    res = minimize_scalar(cost, bounds=(best - 0.02, best + 0.02),
                          method="bounded", options={"xatol": 1e-10})
    return unit / res.x


# ---- Part 1: finite beam in real space, lengths in units of the spacing ----
N, dx, width, gap, toyT, steps = 8192, 0.125, 40.0, 900.0, 39.0, 50
X = (np.arange(N) - N // 2) * dx
KX = 2 * pi * np.fft.fftfreq(N, dx)


class ToyInterferometer:
    def __init__(self, lam):
        self.k = 2 * pi / lam
        self.cos = np.sqrt(1 - (lam / 2) ** 2)
        self.window = np.abs(X) < gap * (lam / 2) / self.cos
        kz = np.sqrt(self.k**2 - KX**2 + 0j)
        self.vacuum = np.exp(1j * kz * gap)
        self.half = np.exp(1j * kz * toyT / steps / 2)
        self.g = 0.414 / (self.k * self.cos)

    def crystal(self, f, u, period=1.0):
        grating = np.exp(-2j * self.g * np.cos(2 * pi * (X - u) / period)
                         * toyT / steps)
        F = np.fft.fft(f)
        for _ in range(steps):
            F = np.fft.fft(np.fft.ifft(F * self.half) * grating) * self.half
        return np.fft.ifft(F)

    def before_analyser(self, uS, uM, q0=0.0):
        f = np.exp(-(X / width) ** 2 + 1j * (q0 - pi) * X)
        for u in (uS, uM):
            f = np.fft.ifft(np.fft.fft(self.crystal(f, u)) * self.vacuum)
        return f

    def forward_power(self, f):
        F = np.fft.fft(f * self.window)
        return np.sum(np.abs(F[(KX < 0) & (KX > -2 * pi)]) ** 2)


print("Real-space simulation (lengths in plane spacings)")
for lam in (0.30, 0.36):
    toy = ToyInterferometer(lam)
    shifts = rng.uniform(0, 3, (12, 3))
    power = np.array([toy.forward_power(toy.crystal(
        toy.before_analyser(a, b), c)) for a, b, c in shifts])
    law = 2 * pi * (shifts @ np.array([1.0, -2.0, 1.0]))
    (mean, cosine, sine), misfit = harmonic_fit(law, power)
    assert misfit < 0.02, misfit
    assert cosine / mean > 0.95 and abs(sine / cosine) < 0.03
    print(f" wavelength {lam:.2f}: law misfit {misfit:.1e}, "
          f"contrast {cosine/mean:.4f}")

toy = ToyInterferometer(0.30)
q0 = 0.03
density_wave = np.abs(toy.before_analyser(0, 0, q0)) ** 2 * toy.window
peak = minimize_scalar(
    lambda f: -abs(np.sum(density_wave * np.exp(-2j * pi * f * X))),
    bounds=(0.97, 1.03), method="bounded", options={"xatol": 1e-8})
standing, naive = 1 / peak.x, pi / (pi - q0)
assert abs(standing - 1) < 1.5e-3 < abs(naive - 1)
print(f" standing-wave period, off Bragg: {standing:.5f}")
print(f" period if set by incidence angle: {naive:.5f}")

arriving = toy.before_analyser(0, 0)
period_A = 1.003
scan = np.sort(rng.uniform(0, 12, 36))
power = np.array([toy.forward_power(toy.crystal(arriving, u, period_A))
                  for u in scan])
found_A = find_period(scan, power, 1.0)
assert abs(found_A - period_A) < 3e-4
print(f" analyser spacing {period_A:.4f}: fringe period {found_A:.5f}")

# ---- Part 2: silicon-like (220) plates, four coupled beams ----
cell = 0.5431                       # nm, rough
d = cell / np.sqrt(8)
h = 2 * pi / d
T = 5.0e5                           # nm
f0, f1, f2 = 14.0, 8.5, 6.0         # electrons per atom, rough
mu_ref, E_ref = 1.5e-6, 17500.0     # absorption per nm at E_ref (eV), rough
a1, a2 = 0.97, 0.90                 # absorption harmonics, rough
hc = const.h * const.c / const.e * 1e9
r_e = const.physical_constants["classical electron radius"][0] * 1e9
orders = np.array([-1, 0, 1, 2])


def absorption_density(k):
    E = k * hc / (2 * pi)
    return mu_ref * (E_ref / E) ** 3 * k / (4 * pi)


def density(x, k, lossy):
    real = 8 * r_e / cell**3 * (f0 + 2 * f1 * np.cos(h * x)
                                + 2 * f2 * np.cos(2 * h * x))
    loss = absorption_density(k) * (1 + 2 * a1 * np.cos(h * x)
                                    + 2 * a2 * np.cos(2 * h * x))
    return real - 1j * lossy * loss


def plate(E, q, thick=T, u=0.0, lossy=1):
    """Amplitudes 0->0, 0->h, h->0, h->h from the displaced density."""
    k = 2 * pi * E / hc
    x = d * np.arange(16) / 16
    diff = orders[:, None] - orders[None, :]
    s = np.mean(density(x - u, k, lossy)
                * np.exp(-1j * h * diff[..., None] * x), axis=-1)
    kx = q[:, None] - h / 2 + h * orders
    M = (k**2 - kx**2)[:, :, None] * np.eye(4) - 4 * pi * s
    w, V = np.linalg.eig(M)
    P = (V * np.exp(1j * np.sqrt(w + 0j) * thick)[:, None, :]) @ np.linalg.inv(V)
    return P[:, 1, 1], P[:, 2, 1], P[:, 1, 2], P[:, 2, 2]


def kz_pair(E, q):
    k = 2 * pi * E / hc
    return np.sqrt(k**2 - (q - h / 2) ** 2), np.sqrt(k**2 - (q + h / 2) ** 2)


def two_beam(E, q):
    k = 2 * pi * E / hc
    k0, kh = kz_pair(E, q)
    kbar, delta = (k0 + kh) / 2, (k0 - kh) / 2
    loss = absorption_density(k)
    g0 = 2 * pi * (8 * r_e * f0 / cell**3 - 1j * loss) / kbar
    g = 2 * pi * (8 * r_e * f1 / cell**3 - 1j * a1 * loss) / kbar
    Om = np.sqrt(g**2 + delta**2)
    common = np.exp(1j * (kbar - g0) * T)
    return (common * (np.cos(Om * T) + 1j * delta / Om * np.sin(Om * T)),
            -1j * common * g / Om * np.sin(Om * T))


def bragg_data(E):
    k = 2 * pi * E / hc
    theta = np.arcsin(h / (2 * k))
    g = 2 * pi * 8 * r_e * f1 / cell**3 / (k * np.cos(theta))
    q = np.linspace(-4, 4, 401) * g / np.tan(theta)
    return k, theta, g, q


def paths(fixed, analyser):
    t, r, rb, _ = fixed
    tA, rA, rbA, thA = analyser
    return t * r * rbA, r * rb * tA, t * r * thA, r * rb * rA


def fringe(one, two):
    """Complex contrast of two interfering paths, summed over angle."""
    return 2 * np.sum(one * two.conj()) / np.sum(abs(one)**2 + abs(two)**2)


print("Silicon-like (220) plates, rough parameters")
print(f" cell edge {cell:.4f} nm, plane spacing {d:.7f} nm")
print(f" plate thickness {T/1e3:.0f} um")
print(f" form factors {f0}, {f1}, {f2} electrons")
print(f" absorption at 17.5 keV: {mu_ref*1e6:.1f} per mm")
for E in (15000.0, 17500.0, 22000.0):
    k, theta, g, q = bragg_data(E)
    fixed = plate(E, q)
    t2, r2 = two_beam(E, q)
    gap2 = max(np.max(abs(fixed[0] - t2)), np.max(abs(fixed[1] - r2)))
    assert gap2 < 3e-3, gap2
    u = 0.137 * d
    moved = plate(E, q, u=u)
    for before, after, sign in zip(fixed, moved, (0, -1, 1, 0)):
        assert np.max(abs(after - before * np.exp(1j * sign * h * u))) < 1e-6
    scan = np.sort(rng.uniform(0, 6 * d, 36))
    signal = []
    for u in scan:
        one, two, _, _ = paths(fixed, plate(E, q, u=u))
        signal.append(np.sum(abs(one + two) ** 2))
    period = find_period(scan, np.array(signal), d)
    assert abs(period / d - 1) < 1e-5
    o1, o2, h1, h2 = paths(fixed, fixed)
    CO, CH = fringe(o1, o2), fringe(h1, h2)
    assert abs(CO - 1) < 1e-3
    clear = plate(E, q, lossy=0)
    totals, forwards = [], []
    for u in np.array([0.0, 0.21, 0.5, 0.83]) * d:
        p = paths(clear, plate(E, q, u=u, lossy=0))
        forwards.append(np.sum(abs(p[0] + p[1]) ** 2))
        totals.append(forwards[-1] + np.sum(abs(p[2] + p[3]) ** 2))
    assert np.ptp(totals) / np.mean(totals) < 1e-3
    assert np.ptp(forwards) / np.mean(totals) > 0.1
    print(f" {E:.0f} eV: wavelength {hc/E:.5f} nm, Bragg "
          f"{np.degrees(theta):.3f} deg")
    print(f"   fringe period {period:.7f} nm, two-beam error {gap2:.1e}")
    print(f"   contrast O {abs(CO):.4f}, H {abs(CH):.4f}")

# ---- Part 3: spacing in metres from simulated photon counts ----
E = E_ref
k, theta, g, q = bragg_data(E)
fixed = plate(E, q)
o1, o2, _, _ = paths(fixed, fixed)
mean_signal = np.sum(abs(o1) ** 2 + abs(o2) ** 2)
laser_f = 4.736e14                  # Hz, chosen
laser = const.c / laser_f * 1e9
start = 0.1920                      # nm, prior estimate
counts, points = 1.0e4, 8


def fringe_phase(u0):
    total = 0j
    for j in range(points):
        one, two, _, _ = paths(fixed, plate(E, q, u=u0 + j * start / points))
        rate = counts * np.sum(abs(one + two) ** 2) / mean_signal
        total += rng.poisson(rate) * np.exp(-2j * pi * j / points)
    return np.angle(total)


print("Spacing from counts")
print(f" Pendelloesung length {pi/g/1e3:.2f} um")
print(f" Bragg half-width {g/(k*np.sin(theta))*1e6:.2f} urad")
print(f" laser {laser_f/1e12:.1f} THz, wavelength {laser:.4f} nm")
print(f" prior {start:.4f} nm; {counts:.0f} mean counts, {points} points")
estimate, phase0 = start, fringe_phase(0.0)
for m in (1, 10, 100, 1000, 3000):
    travel = m * laser / 2
    fraction = ((fringe_phase(travel) - phase0) / (2 * pi)) % 1
    n = np.round(travel / estimate - fraction) + fraction
    estimate = travel / n
    print(f" m={m}: n={n:.3f}, d={estimate:.10f} nm")
noise = np.sqrt(2 * 2 / (points * counts)) / (2 * pi) / n
assert abs(estimate / d - 1) < 6 * noise
print(f" travel {travel/1e6:.4f} mm")
print(f" recovered d = {estimate*1e-9:.9e} m = {estimate*10:.9f} angstrom")
print(f" relative error {estimate/d-1:.1e}, expected noise {noise:.1e}")

# ---- Part 4: size of what the ideal model leaves out ----
k0, kh = kz_pair(E, q)
dtheta = theta - np.arcsin((h / 2 - q) / k)
assert np.max(abs((k0 - kh) - h * dtheta)) < 1e-3 * np.max(abs(k0 - kh))
defocus = 1.0e4
C_defocus = fringe(o1 * np.exp(1j * (k0 - kh) * defocus), o2)
thicker = plate(E, q, thick=T + 1000.0)
p1, p2, _, _ = paths(fixed, thicker)
thickness_shift = np.angle(fringe(p1, p2)) / (2 * pi)

waist = 1.0e6
spread = laser / (pi * waist)
z = np.linspace(0, 6, 20001)
weight = z * np.exp(-2 * z**2)
path_phase = -2 * (2 * pi / laser) * travel * 2 * np.sin(spread * z / 2) ** 2
phase_sum = np.angle(np.sum(weight * np.exp(1j * path_phase)))
beam_error = -phase_sum / (2 * (2 * pi / laser) * travel)
assert abs(beam_error / (spread**2 / 4) - 1) < 1e-3

expansion, bulk, air = 2.6e-6, 98e9, 2.7e-4      # rough, per K, Pa, n-1
tilt, pitch, offset = 1e-4, 1e-9, 1.0e6          # rad, rad, nm
print("Neglected effects, relative size in d (rough inputs)")
print(f" air in laser path (n-1={air:.1e}): {air:.1e}")
print(f" 1 K ({expansion:.1e} per K): {expansion:.1e}; 1 mK: {expansion*1e-3:.1e}")
print(f" 1 atm on crystal (bulk {bulk/1e9:.0f} GPa): {const.atm/(3*bulk):.1e}")
print(f" laser divergence, waist {waist/1e6:.0f} mm: {beam_error:.2e}")
print(f" travel oblique by {tilt*1e3:.1f} mrad: {1-np.cos(tilt):.1e}")
print(f" pitch {pitch*1e9:.0f} nrad, offset {offset/1e6:.0f} mm: "
      f"{pitch*offset/travel:.1e}")
print(f" analyser 1 um thicker: {thickness_shift:.1e} fringe, "
      f"{abs(thickness_shift)/n:.1e}")
print(f" O contrast at {defocus/1e3:.0f} um defocus: {abs(C_defocus):.3f}")
print("every check passed")
```

Running it gives:

```
Real-space simulation (lengths in plane spacings)
 wavelength 0.30: law misfit 1.6e-04, contrast 1.0000
 wavelength 0.36: law misfit 7.0e-08, contrast 1.0000
 standing-wave period, off Bragg: 0.99969
 period if set by incidence angle: 1.00964
 analyser spacing 1.0030: fringe period 1.00300
Silicon-like (220) plates, rough parameters
 cell edge 0.5431 nm, plane spacing 0.1920148 nm
 plate thickness 500 um
 form factors 14.0, 8.5, 6.0 electrons
 absorption at 17.5 keV: 1.5 per mm
 15000 eV: wavelength 0.08266 nm, Bragg 12.429 deg
   fringe period 0.1920148 nm, two-beam error 4.6e-04
   contrast O 1.0000, H 0.1617
 17500 eV: wavelength 0.07085 nm, Bragg 10.631 deg
   fringe period 0.1920148 nm, two-beam error 4.1e-04
   contrast O 1.0000, H 0.3243
 22000 eV: wavelength 0.05636 nm, Bragg 8.439 deg
   fringe period 0.1920148 nm, two-beam error 3.3e-04
   contrast O 1.0000, H 0.4639
Spacing from counts
 Pendelloesung length 36.43 um
 Bragg half-width 5.27 urad
 laser 473.6 THz, wavelength 633.0077 nm
 prior 0.1920 nm; 10000 mean counts, 8 points
 m=1: n=1648.330, d=0.1920148568 nm
 m=10: n=16483.302, d=0.1920148408 nm
 m=100: n=164833.016, d=0.1920148456 nm
 m=1000: n=1648330.157, d=0.1920148464 nm
 m=3000: n=4944990.470, d=0.1920148464 nm
 travel 0.9495 mm
 recovered d = 1.920148464e-10 m = 1.920148464 angstrom
 relative error 8.6e-11, expected noise 2.3e-10
Neglected effects, relative size in d (rough inputs)
 air in laser path (n-1=2.7e-04): 2.7e-04
 1 K (2.6e-06 per K): 2.6e-06; 1 mK: 2.6e-09
 1 atm on crystal (bulk 98 GPa): 3.4e-07
 laser divergence, waist 1 mm: 1.01e-08
 travel oblique by 0.1 mrad: 5.0e-09
 pitch 1 nrad, offset 1 mm: 1.1e-09
 analyser 1 um thicker: -3.3e-03 fringe, 6.7e-10
 O contrast at 10 um defocus: 0.482
every check passed
```
